# Electron density in a modulation-doped AlGaO/Ga2O3 channel

## 1. The physical situation

A thin layer of $(\mathrm{Al},\mathrm{Ga})_2\mathrm{O}_3$ lies on $\mathrm{Ga_2O_3}$. Donors are placed in one plane inside this barrier, a few nanometres above the interface. The conduction band of $\mathrm{Ga_2O_3}$ is lower, so electrons leave the donors and collect on its side of the interface. They also leave towards the surface, where a metal or surface states hold the band edge far above the Fermi level. How many electrons reach the channel?

The phrase "donor depth" has two meanings, and both enter the answer. The donor plane lies at a geometric depth $d_c$ below the surface, and the donor level lies at an energy depth $E_D$ below the barrier's conduction-band edge.

The other quantities are the donor density $N_D$ per area, the spacer thickness $s$ between donor plane and interface, the barrier thickness $d=d_c+s$, the band offset $\Delta E_c$ and the surface barrier $\varphi$. The buffer contains a fixed negative charge, $N_b$ elementary charges per area, far below the channel. The channel holds $n$ electrons per area.

All energies are electron energies, with the Fermi level at zero. The structure is in equilibrium. Permittivity $\varepsilon$ and effective mass $m$ are equal on both sides, and the interface carries no charge.

## 2. Electrostatics

Let $E(z)$ be the electrostatic energy of an electron, with $z$ increasing from the surface into the crystal. Poisson's equation for the potential, multiplied by $-e$, becomes

$$E''(z)=c\,[\text{positive}-\text{negative charges per volume}],\qquad c=\frac{e^2}{\varepsilon}.$$

Below the buffer charge the field vanishes. Integrating from $z$ to that region gives

$$E'(z)=-c\times(\text{net positive charges per area beyond }z).$$

Beyond a point in the spacer lie $n+N_b$ negative charges, so $E'=+c(n+N_b)$. The band rises from the donor plane to the interface by $c(n+N_b)s$.

Let $\eta$ be the height of the Fermi level above the channel band edge at the interface. The channel edge is then at $-\eta$ and the barrier edge beside it at $\Delta E_c-\eta$. Going back through the spacer gives the barrier edge $U$ at the donor plane:

$$U=\Delta E_c-\eta(n)-c(n+N_b)s. \tag{1}$$

Let a fraction $f$ of the donors be ionized. Beyond a point between surface and donors, the net positive charge is $N_Df-n-N_b$. The band falls with this slope from the surface to the donors, hence

$$\varphi=U+c\,d_c\,[N_Df-n-N_b]. \tag{2}$$

By neutrality, the bracket is the number of electrons per area lost to the surface.

## 3. Donor occupation

A donor may be empty, with statistical weight 1, or hold one electron of either spin at energy $U-E_D$, with weight $2e^{-(U-E_D)/kT}$. Repulsion is taken to exclude a second electron. The probability of the empty, ionized state is

$$f(U)=\frac{1}{1+2e^{(E_D-U)/kT}}. \tag{3}$$

It rises with $U$: the higher the donors lie above the Fermi level, the more completely they are ionized.

## 4. The Fermi level in the channel

Let $x$ be the distance from the interface into the channel. Treat the barrier as a hard wall, keep one subband, and use the normalized trial function

$$\psi(x)=\sqrt{b^3/2}\;x\,e^{-bx/2}.$$

**Kinetic energy.** Since $\psi'=\sqrt{b^3/2}\,(1-bx/2)e^{-bx/2}$,

$$\int_0^\infty\psi'^2dx=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{b^2}{4},$$

and the kinetic energy is $\hbar^2b^2/8m$.

**Buffer energy.** The buffer charge contributes the potential energy $cN_bx$. The mean distance is $\langle x\rangle=(b^3/2)(6/b^4)=3/b$, so this term is $3cN_b/b$.

**Hartree energy.** The fraction of channel electrons beyond $x$ is

$$T(x)=\int_x^\infty\psi^2dx'=e^{-bx}\left(1+bx+\tfrac12b^2x^2\right).$$

These electrons produce the slope $V_H'=cnT$, with $V_H(0)=0$. Because $\psi^2=-T'$, integration by parts gives

$$\langle V_H\rangle=\int_0^\infty TV_H'\,dx=\frac{cn}{b}\int_0^\infty e^{-2y}\left(1+2y+2y^2+y^3+\tfrac14y^4\right)dy.$$

The five terms are $\frac12,\frac12,\frac12,\frac38,\frac3{16}$, with sum $\frac{33}{16}$. Thus $\langle V_H\rangle=33cn/16b$.

**Minimum.** In the total energy each pair of electrons counts once, so half the Hartree term enters:

$$\mathcal E(b)=\frac{\hbar^2b^2}{8m}+\frac{3c}{b}\left(N_b+\frac{11n}{32}\right).$$

Setting $d\mathcal E/db=0$ gives

$$b^3=\frac{12mc}{\hbar^2}\left(N_b+\frac{11n}{32}\right). \tag{4}$$

The energy level of one electron contains its full interaction with the others:

$$E_0=\frac{\hbar^2b^2}{8m}+\frac{3c}{b}\left(N_b+\frac{11n}{16}\right). \tag{5}$$

To see how $E_0$ depends on $n$, write $q=N_b+11n/32$. Equation (4) gives $3c/b=\hbar^2b^2/(4mq)$, and $N_b+11n/16=2q-N_b$. Therefore

$$E_0=\frac{\hbar^2b^2}{8m}\left(5-\frac{2N_b}{q}\right).$$

Both factors are positive and neither falls as $n$ grows, while $b$ increases. Hence $E_0$ rises with $n$.

**Filling.** A two-dimensional subband has $m/\pi\hbar^2$ states per area and energy, including spin. Integrating the Fermi function over energies above $E_0$ gives

$$n=\frac{mkT}{\pi\hbar^2}\ln\left(1+e^{(\eta-E_0)/kT}\right),$$

which is inverted to

$$\eta(n)=E_0(n)+kT\ln\left(e^{\pi\hbar^2n/mkT}-1\right). \tag{6}$$

The second term also rises with $n$.

## 5. One equation for the density

Insert (1), (3) and (6) into (2) and define

$$M(n)=U(n)+c\,d_c\,[N_Df(U(n))-n-N_b]-\varphi. \tag{7}$$

The channel density is the root of $M(n)=0$. As $n$ grows, $\eta$ grows, $U$ falls and $f$ falls, so every varying term lowers $M$. For $n\to0$ at $T>0$ the logarithm in (6) sends $U$, and hence $M$, to $+\infty$; for large $n$, $M\to-\infty$. There is one root.

## 6. The cold limit: surface or donors

For $kT\to0$, equation (6) becomes $\eta_0=E_0+\pi\hbar^2n/m$. Donors are ionized for $U>E_D$ and neutral for $U<E_D$; at $U=E_D$ any fraction can occur. Assume $\varphi>E_D$.

**Surface-limited density.** With $f=1$, equations (1) and (2) give

$$\varphi=\Delta E_c-\eta_0-c(n+N_b)(s+d_c)+cN_Dd_c.$$

Solving for the density outside $\eta_0$,

$$n_A=\frac1d\left[\frac{\Delta E_c-\varphi-\eta_0(n_A)}{c}+N_Dd_c\right]-N_b. \tag{8}$$

**Donor-limited density.** With $U=E_D$, equation (1) gives

$$n_B=\frac{\Delta E_c-E_D-\eta_0(n_B)}{cs}-N_b. \tag{9}$$

Neither $\varphi$ nor $N_D$ appears in (9).

The smaller density applies. If $n_A<n_B$, then $U(n_A)>E_D$, and full ionization is consistent. If $n_A\ge n_B$, look at $M$ at $n_B$. With $f=1$ it is not negative; with $f=0$ it equals $E_D-cd_c(n_B+N_b)-\varphi<0$. Some intermediate $f$ therefore gives zero, and $n_B$ is the solution. If either condition has no root $n\ge0$, its density is counted as zero and the channel is empty:

$$n=\max\left[0,\min(n_A,n_B)\right]. \tag{10}$$

When $n_B>0$, the channel starts to fill at the doping for which $n_A=0$:

$$N_{\rm th}=N_b+\frac{\varphi-\Delta E_c+E_0(0)+cN_bs}{cd_c}. \tag{11}$$

It saturates when $n_A$ reaches $n_B$. Equation (2) with $U=E_D$ and $f=1$ gives

$$N_{\rm sat}=n_B+N_b+\frac{\varphi-E_D}{cd_c}. \tag{12}$$

Donors beyond $N_{\rm sat}$ stay neutral in this limit. The saturation rests on isolated donor levels at a fixed $E_D$; Section 11 describes what changes when the donor states overlap.

## 7. Sensitivity and gate control

Differentiate the surface-limited condition, with the thicknesses and $\Delta E_c$ fixed and $\eta'=d\eta_0/dn$:

$$(cd+\eta')\,dn=cd_c\,dN_D-d\varphi. \tag{13}$$

The donor-limited condition gives instead

$$(cs+\eta')\,dn=-dE_D. \tag{14}$$

Since $s<d$, an energy error usually matters more in the donor-limited case.

A gate voltage $V$ replaces $\varphi$ by $\varphi-eV$. In the surface-limited regime the capacitance per area is

$$e\frac{dn}{dV}=\frac{e^2}{cd+\eta'}=\frac{\varepsilon}{d+\eta'/c}.$$

The channel acts as a capacitor plate set back by $\eta'/c$. In the cold donor-limited regime a slow, small change of gate voltage exchanges charge with the donors and leaves $n$ unchanged.

Comparing the condition $n_A=0$ at voltage $V$ with (11) gives the cold pinch-off voltage

$$V_{\rm off}=-\frac{cd_c}{e}(N_D-N_{\rm th}).$$

## 8. A worked structure

Take $\Delta E_c=0.40$ eV, $E_D=0.05$ eV, $\varphi=1.40$ eV, $d_c=22.5$ nm, $s=4.5$ nm and $T=300$ K. The relative permittivity is 10 and the mass is 0.28 free-electron masses. Densities below are in units of $10^{12}\ \mathrm{cm^{-2}}$: $N_D=5.0$ and $N_b=0.20$. In these units $c=18.095$ meV/nm.

A bracketed root search on (7) gives $n=1.588$, or about $1.6\times10^{16}\ \mathrm{m^{-2}}$. The extra digits are kept so that the balance can be followed.

At this density $b=0.841\ \mathrm{nm^{-1}}$, and the electrons lie on average $3/b=3.6$ nm from the interface. The buffer and Hartree terms in (5) are

$$\frac{3(18.095)(0.20)}{0.841}=12.9\ \mathrm{meV},\qquad \frac{33(18.095)(1.588)}{16(0.841)}=70.5\ \mathrm{meV}.$$

By the minimum condition, the kinetic term is half the sum of the buffer term and half the Hartree term, $\frac12(12.9+35.2)=24.1$ meV. The sum is $E_0=107$ meV. A numerical self-consistent one-subband solution at the same density gives 106 meV.

Equation (6) gives $\eta=97.9$ meV. The spacer drop is $18.095(1.588+0.20)4.5=145.6$ meV, so

$$U=400-97.9-145.6=156.5\ \mathrm{meV}.$$

Equation (3) then gives $f=0.97$. The surface takes

$$\frac{\varphi-U}{cd_c}=\frac{1400-156.5}{18.095(22.5)}=3.05,$$

nearly twice the channel density. Ionized donors supply $0.9685(5.0)=4.84$, which balances $1.59+0.20+3.05$.

In the cold limit the roots are $n_A=1.67$ and $n_B=2.25$, so the structure is surface-limited. The onset is $N_{\rm th}=2.77$ and saturation begins at $N_{\rm sat}=5.76$. The cold pinch-off voltage is $-0.4071(5.00-2.77)=-0.91$ V.

## 9. Changing the doping, spacer and donor energy

With all other inputs fixed, the densities are:

| $N_D$ | $n$, 300 K | $n$, cold limit |
|---|---|---|
| 4 | 0.97 | 0.91 |
| 5 | 1.59 | 1.67 |
| 6 | 1.87 | 2.25 |
| 8 | 2.08 | 2.25 |
| 12 | 2.25 | 2.25 |

Heat has two opposing effects. It lowers $\eta$ at fixed $n$, since $kT\ln(e^{y/kT}-1)<y$ for $y>0$; this favours the channel. At the dopings in the table it also leaves more donors neutral than in the cold limit, which opposes it. The first wins at $N_D=4$, the second at 5 to 8.

The agreement at 12 is not saturation at 300 K. Inverting (3) gives $U=E_D+kT\ln[2f/(1-f)]$. As more donors stay neutral, $f$ and $U$ continue to fall, and $n$ continues to rise slowly.

Now vary the spacer at fixed $d_c$, so that the barrier thickness changes too. For $s=2.0$, 4.5 and 9.0 nm, $n$ is 1.86, 1.59 and 1.10 at $N_D=5$, and 3.10, 2.08 and 1.29 at $N_D=8$. A thin spacer costs less electrostatic energy per transferred electron. The gain is larger at the higher doping. Differentiating the two cold conditions at fixed $d_c$ gives $dn/ds=-c(n+N_b)/(cd+\eta')$ in the surface-limited case and $-c(n+N_b)/(cs+\eta')$ in the donor-limited case. The second is steeper because $s<d$, and for $s=4.5$ nm it is the one that applies at $N_D=8$, while the first applies at $N_D=5$. These cold slopes give the ordering, not the size: at $N_D=5$ and $s=4.5$ nm the slope is $-0.12$ per nm at 300 K against $-0.06$ in the cold limit, and at $s=9$ nm this doping is itself donor-limited.

Raising $E_D$ from 0.05 to 0.15 eV lowers $n$ from 1.59 to 1.19 at $N_D=5$ and from 2.08 to 1.45 at $N_D=8$. In the cold limit, (14) gives a loss rate of 8.0 per eV at $N_D=8$. The corresponding rate for the surface barrier, from (13) at $N_D=4.5$, is 1.9 per eV.

## 10. What the closed model leaves out

**Subbands and penetration.** The Poisson and Schrödinger equations were solved together by finite differences for the whole structure, with 24 states and 60 nm of buffer. With a hard wall at the interface, $n=1.62$, and the lowest subband holds 75 % of the electrons. Moving the wall to the donor plane lets the wave functions enter the spacer; this lowers their energies and gives $n=1.69$. The closed model is 6 % below that value. At $N_D=8$ it gives 2.08 against 2.34, or 11 % too low.

**Electrons in the barrier.** If the wave functions may extend to the surface, the free density on the donor side of the spacer's midpoint is 0.0004 at $N_D=5$ and 0.005 at $N_D=8$. This does not include conduction through overlapping donor states.

**Exchange.** For a thin, cold layer the Coulomb interaction at wave number $q$ is $c/2q$. An electron on the Fermi circle, of radius $k_F=\sqrt{2\pi n}$, exchanges with occupied states at $0<q<2k_F\cos\theta$. Its energy is lowered by

$$\int_{-\pi/2}^{\pi/2}\!d\theta\int_0^{2k_F\cos\theta}\frac{q\,dq}{4\pi^2}\frac{c}{2q}=\frac{ck_F}{2\pi^2}=29\ \mathrm{meV}.$$

Adding this shift to $\Delta E_c$ in (1) raises $n$ to 1.69. This overstates the effect. The finite thickness of the layer weakens exchange, and the cold formula is not accurate at 300 K, where $kT=26$ meV exceeds the cold Fermi energy $\pi\hbar^2n/m=14$ meV. First-order exchange with the thickness of the trial function and the occupation at 300 K lowers the chemical potential by only about 11 meV and gives $n=1.63$. Correlation is omitted throughout.

**Mass and temperature.** Masses of 0.26 and 0.30 give 1.57 and 1.61, so the density depends only weakly on the mass in this range. At 500 K, with band parameters fixed, the numerical solution with penetration gives 1.70, almost its 300 K value.

**Tunnelling and breakdown.** The semiclassical transmission from channel to surface at the Fermi energy is about $10^{-51}$ without bias. This path is negligible beside thermal escape: at 300 K the factor for excitation over the barrier is $e^{-\varphi/kT}\approx3\times10^{-24}$, and tunnelling near its top adds to this. Neither number says anything about leakage through defects or under strong bias. The field between the surface and the donor plane is 0.55 MV/cm, about 7 % of a rough breakdown field of 8 MV/cm. Drain bias can produce much larger local fields.

## 11. Comparison with real structures

The inputs are rough values for a $\beta$-phase barrier with somewhat under 20 % aluminium on the cation sites and a silicon-doped plane. Channel densities of roughly $2\times10^{12}\ \mathrm{cm^{-2}}$ are known in such structures, so the calculated density has the right size. This does not establish the individual inputs. An offset of 0.35 or 0.45 eV instead of 0.40 eV gives $n=1.38$ or 1.75.

Real doping is spread over some depth, and the position of its centre is also uncertain. If the ideal plane lies 1 nm nearer the interface, with total barrier thickness fixed, $n$ becomes 1.78, an increase of 12 %. The donors are not isolated either: their mean spacing $N_D^{-1/2}$ is 4.5 nm, comparable with the extent of a shallow donor state. $E_D$ is therefore an effective parameter; taking 0.10 eV instead of 0.05 eV lowers $n$ to 1.41. The error can also have the other sign. The effective Bohr radius is 1.9 nm, and overlapping donor states can merge with the barrier's conduction band. In that limit every donor is ionized and the surplus electrons fill subbands of the well at the donor plane. The Poisson and Schrödinger equations then give $n=1.76$ at $N_D=5$, but about 3.6 in the channel and 0.7 in the barrier at $N_D=8$, and 4.1 and 4.0 at $N_D=12$. The donor-limited density (9), the rows of the table above $N_D=5$ and the small barrier densities of Section 10 therefore belong to the picture of isolated donors; in a real layer the surplus electrons may form a parallel conducting channel. The doping density and the surface barrier matter too. The table in Section 9 gives $n=0.97$ at $N_D=4$ and 1.59 at $N_D=5$. At $N_D=5$ and 300 K, raising $\varphi$ by 0.1 eV lowers $n$ by about 0.13, and lowering $\varphi$ by 0.1 eV raises $n$ by about 0.10. Both changes are smaller than the cold rate of 1.9 per eV suggests, because the donor occupation adjusts and takes up part of the change. The permittivity and the buffer charge also count: in the numerical solution with penetration, a relative permittivity of 11 instead of 10 lowers $n$ from 1.69 to 1.56, and doubling $N_b$ lowers it to 1.50. Several of these changes are comparable with the corrections in Section 10. A prediction for a real structure therefore needs measured inputs as well as a refined model of the channel.
